\section*{Thiele modulus for half the surface concentration at a slab's centre}

\section*{Question}

A porous slab is infiltrated from the vapour, with both faces exposed to the same precursor gas. The precursor diffuses inwards and is used up by a first-order reaction on the pore walls. I am asked for the Thiele modulus at which the concentration at the centre is half its value at the surface.

I can see that diffusion competes with reaction, but I am stuck on three points. Does the modulus contain the full thickness or half of it? Does ``half at the centre'' mean that the slab receives half the deposit it would get without depletion? And how thick a slab does the condition allow in a real process, such as silicon carbide infiltration of a carbon-fibre preform?

\section*{Answer}

\subsection*{The balance in the slab}

Let the slab occupy $-L<x<L$, so that $L$ is the \emph{half} thickness. Its faces are wide, so $c$ depends on $x$ alone, and $c(\pm L)=c_s$ is the concentration at the face itself. Temperature and pore structure are uniform, and nothing reacts in the gas. The algebra holds in atomic units, with temperature entering as the energy $k_BT$; no $\hbar$ appears.

A wall of unit area consumes $k_s c$ molecules per unit time. For $n$ straight pores of radius $r$ per unit face area, the porosity is $\varepsilon=n\pi r^2$ and the wall area per slab volume is $S_v=2\pi r n=2\varepsilon/r$. The loss per slab volume is therefore $k_v c$, with
\begin{equation}
k_v=S_vk_s=\frac{2\varepsilon k_s}{r}.
\end{equation}
This treats $c$ as uniform across a pore. The radial flux rises from zero on the axis to $k_sc$ at the wall, nearly linearly, so the relative drop across the radius is about $k_sr/(2D)$, where $D$ is the diffusivity in the pore. It must be small.

The flux per unit slab area is $N=-D_e\,c'$. In the steady state, what enters a layer and does not leave it has reacted:
\begin{equation}
N(x)-N(x+dx)=k_vc\,dx
\quad\Rightarrow\quad D_e c''=k_v c .
\end{equation}
Define $\phi=L\sqrt{k_v/D_e}$. The general solution is $A\cosh(\phi x/L)+B\sinh(\phi x/L)$. Equal feeding makes $c$ even in $x$, so $B=0$, and $c(L)=c_s$ fixes $A$:
\begin{equation}
\frac{c(x)}{c_s}=\frac{\cosh(\phi x/L)}{\cosh\phi}.
\end{equation}

\subsection*{The half condition}

At the centre $c(0)/c_s=1/\cosh\phi$, so we need $\cosh\phi=2$. With $y=e^{\phi}$,
\begin{equation}
\frac{y+1/y}{2}=2\;\Rightarrow\; y^2-4y+1=0\;\Rightarrow\; y=2\pm\sqrt3 .
\end{equation}
The two roots have product 1 and so belong to $\pm\phi$. The positive modulus is
\begin{equation}
\boxed{\phi_{1/2}=\ln(2+\sqrt3)=1.317}
\end{equation}
It is unique because $\cosh\phi$ increases for $\phi>0$. A modulus built on the full thickness $2L$ would be 2.634 for the same slab. A finite-volume solution of the balance, which does not use the cosh formula, also gives 1.316958.

Neither simple limit is exact here, though the second comes within about 5\%. For $\phi\ll1$ the centre value is $1-\phi^2/2$, which would put the half point at $\phi=1$. For $\phi\gg1$ it is $2e^{-\phi}$, which would put it at $\ln4$. The true value lies between them.

If one face is sealed, no flux crosses it. The midplane of the symmetric slab obeys the same condition, so the solution carries over with $L$ equal to the whole thickness. Feeding from one side thus halves the permitted thickness.

\subsection*{Half at the centre is not half the deposit}

The deposition rate is proportional to $c$. Its mean over the slab, relative to the rate at the face, is
\begin{equation}
\eta=\frac1L\int_0^L\frac{\cosh(\phi x/L)}{\cosh\phi}\,dx=\frac{\tanh\phi}{\phi}.
\end{equation}
At the half condition $\sinh\phi=\sqrt{4-1}=\sqrt3$, so $\tanh\phi=\sqrt3/2$ and $\eta=\sqrt3/(2\phi_{1/2})=0.66$. The fresh slab receives about two thirds of the undepleted rate.

\subsection*{If the reaction is not first order}

Write $u=c/c_s$, $\xi=x/L$, and let the rate be its face value times $f(u)$, with $f(1)=1$. If $k_v$ now means the face rate divided by $c_s$, then $u''=\phi^2f(u)$. Multiply by $u'$ and integrate from the centre, where $u'=0$ and $u=\tfrac12$:
\begin{equation}
\tfrac12u'^2=\phi^2F(u),\qquad F(u)=\int_{1/2}^{u}f(w)\,dw .
\end{equation}
Hence $du/\sqrt{2F}=\phi\,d\xi$, and integrating from centre to face gives
\begin{equation}
\phi_{1/2}=\int_{1/2}^{1}\frac{du}{\sqrt{2F(u)}} .
\label{general}
\end{equation}
For $f=u$, $2F=u^2-\tfrac14$ and the integral is $\operatorname{arccosh}2$, as before. For zero order, $F=u-\tfrac12$ and $\phi_{1/2}=1$. Second order gives 1.734: the depleted interior then consumes less, so a larger modulus is needed to halve the centre.

\subsection*{Diffusivity in a pore}

A thickness requires $D_e$. Suppose first that molecules hit only the walls of a long cylindrical pore and leave them by the cosine law. Let $\alpha$ be the angle of flight to the pore axis and $\psi$ the angle, within the cross-section, to the inward normal. The flight length is $\ell=2r\cos\psi/\sin\alpha$, the axial step is $z=2r\cos\psi\cot\alpha$, and the probability weight is $\sin^2\!\alpha\cos\psi\,d\alpha\,d\psi/\pi$. Thus
\begin{align}
\langle \ell\rangle&=\frac{2r}{\pi}\int_{-\pi/2}^{\pi/2}\!\cos^2\psi\,d\psi\int_0^\pi\!\sin\alpha\,d\alpha=2r,\\
\langle z^2\rangle&=\frac{4r^2}{\pi}\int_{-\pi/2}^{\pi/2}\!\cos^3\psi\,d\psi\int_0^\pi\!\cos^2\alpha\,d\alpha=\frac{8r^2}{3}.
\end{align}
Molecules leaving a wall have speeds weighted by $v$, so $\langle1/v\rangle=1/\bar v$ and the mean flight time is $2r/\bar v$. Successive axial steps are independent with zero mean, so
\begin{equation}
D_K=\frac{\langle z^2\rangle}{2\,(2r/\bar v)}=\frac23r\bar v,\qquad \bar v=\sqrt{\frac{8k_BT}{\pi m}} .
\end{equation}
Collisions with the carrier gas add a second resistance. For a dilute precursor, the usual approximation is to sum the two:
\begin{equation}
\frac1D=\frac1{D_K}+\frac1{D_m},\qquad D_e=\frac{\varepsilon D}{\tau},
\end{equation}
where $D_m$ is the molecular diffusivity, $\varepsilon$ the open area fraction and $\tau$ the tortuosity, which accounts for winding paths. Then $D_e/k_v=rD/(2\tau k_s)$: the porosity cancels at fixed $r$, $\tau$ and $k_s$.

\subsection*{A silicon carbide example}

Take methyltrichlorosilane (MTS) in hydrogen at 1300 K, with 4 Torr of MTS at the face in 80 Torr total. Rough typical inputs are $r=10\ \mu$m, $\varepsilon=0.5$, $\tau=3$, $D_m=40$ cm$^2$/s, and wall growth of $g=0.5\ \mu$m/h at the face.

The mean speed is 429 m/s, so $D_K=\tfrac23(10\ \mu\mathrm m)(429\ \mathrm{m/s})=28.6$ cm$^2$/s. Then
\begin{equation}
D=\frac{1}{1/40+1/28.6}=16.7\ \mathrm{cm^2/s},\qquad
D_e=\frac{0.5\times16.7}{3}=2.78\ \mathrm{cm^2/s}.
\end{equation}
The face concentration is $c_s=p/(k_BT)=2.97\times10^{16}$ cm$^{-3}$. Each MTS molecule supplies one SiC unit, so $k_s=g\,n_{\rm SiC}/c_s$, where $n_{\rm SiC}$ is the number of units per volume at 3.2 g/cm$^3$. This gives $k_s=0.0225$ cm/s. With $S_v=1000$ cm$^{-1}$, $k_v=22.5$ s$^{-1}$, and
\begin{equation}
L=1.317\sqrt{\frac{2.78\ \mathrm{cm^2/s}}{22.5\ \mathrm{s^{-1}}}}=1.317\times3.52\ \mathrm{mm}=4.63\ \mathrm{mm}.
\end{equation}
The full thickness is about 9.3 mm ($9.3\times10^7$ \AA). The number $k_sr/D=1.3\times10^{-6}$ justifies a uniform concentration across each pore. The gas settles within about $\varepsilon L^2/D_e=0.04$ s, while a face pore needs $r/g=20$ h to close, so the steady-state balance is sound at each moment.

\subsection*{What the model leaves out}

\textbf{Gas film.} Let a stagnant film of thickness $\delta=5$ mm separate the face from the distant gas at $c_g$. Equal fluxes require $(D_m/\delta)(c_g-c_s)=D_ec'(L)=D_ec_s\phi\tanh\phi/L$, so
\begin{equation}
\frac{c_s}{c_g}=\frac{1}{1+\phi\tanh\phi/\mathrm{Bi}},\qquad \mathrm{Bi}=\frac{D_mL}{\delta D_e}=13.3 .
\end{equation}
The ratio is 0.92. The half condition relative to the face is untouched, but the centre has only 0.46 of the distant concentration. These values use $D_m$ unchanged. The HCl leaving through the film hinders the incoming MTS, as described under drag below, and with the rough $D_P$ used there the two ratios fall to about 0.88 and 0.44.

\textbf{Temperature.} With $k_s\propto e^{-E/k_BT}$ and $E=2$ eV, a 10 K rise shortens the permitted thickness by 6.6\% at fixed $D_e$, since $L\propto k_s^{-1/2}$. The reaction is also taken to absorb $q=2$ eV per molecule. Heat conduction gives $\lambda T''=qk_vc=qD_ec''$, hence $T_s-T=(qD_e/\lambda)(c_s-c)$. For $\lambda=1$ W/(m\,K) the centre is 1.3 K cooler than the face, and $\phi_{1/2}$ rises to 1.327.

\textbf{Slowing by HCl.} Each MTS molecule releases three HCl. Suppose that HCl lowers the rate constant by 20\% at the centre, through $f=u/[1+\tfrac12(1-u)]$. Equation~(\ref{general}) then gives 1.447, a thickness 10\% larger at fixed face rate and $D_e$. The 20\% is an assumption, not a measured value.

\textbf{Drag by HCl.} Outgoing HCl carries flux $-3N$ and collides with incoming MTS. Let $y$ and $y_P$ be the mole fractions of MTS and HCl, and $D_P$ the diffusivity of MTS in HCl. With no net hydrogen flux, and with $N$ and $c$ referred to the pore,
\begin{equation}
-c'=N\left[\frac1{D_K}+\frac{1-y-y_P}{D_m}+\frac{y_P+3y}{D_P}\right].
\end{equation}
If there is no HCl at the face and HCl diffuses at least as easily as MTS, then $y_P\le3(y_s-y)$ and $y_P+3y\le3y_s=0.15$. With a rough $D_P=D_m/5$, the molecular resistance grows by at most the factor $1+0.15\times5$. Since $L\propto\sqrt D$, the thickness shrinks by at most about 13\% within this estimate. The bound is nearly reached, because at the face the factor is already $0.95+0.15\times5=1.70$. Solving the three-component balance with an HCl--hydrogen diffusivity near 80 cm$^2$/s gives a loss of about 10\%, a full thickness near 8.3 mm.

\subsection*{The condition describes the fresh slab}

Of the effects computed here, the deposit itself causes the largest departure. Let $R=r/r_0$ be the pore radius relative to its start, $d(R)=D(r)/D(r_0)$, and measure time $t$ in units of $r_0/g$. At fixed tortuosity the open area scales as $R^2$ and the wall area as $R$, so
\begin{equation}
\left(R^2d(R)\,u'\right)'=\phi^2Ru,\qquad \frac{\partial R}{\partial t}=-u ,
\end{equation}
with $\phi$ kept at its initial value 1.317. Numerical integration up to a face radius of 5\% of the start, after 19 h, leaves the centre radius at 73\%. Had the centre kept half the face rate, it would be 52.5\%. Narrowing has instead cut the central concentration to about 3\% of the face value. The concentration falls to 13\% across the outer tenth of the half thickness, where the pores are narrowest, and by a further factor of about four in the narrowed interior. Porosity is still 27\% at the centre and 19\% on average, down from 50\%. Halving both the number of cells and the number of time steps changed the centre radius by less than 1\% and the central concentration by less than 3\%.

Set beside real SiC infiltration, a hot, low-pressure process lasting many hours on parts millimetres thick, these inputs are of the right order, though 5\% MTS is on the dilute side. At 1300 K, however, MTS may also decompose in the gas, and its fragments can react with the walls at quite different rates. The thickness found here applies only if MTS itself, reacting at the walls, controls the deposit. Real preforms break the assumption of a single pore size: they have fine pores inside fibre bundles and wide ones between them. If every surface of fibres of diameter $d=7\ \mu$m were open at $\varepsilon=0.5$, then $S_v=4(1-\varepsilon)/d\approx2900$ cm$^{-1}$, the equivalent pore radius would be 3.5 $\mu$m, and the thickness at the same $k_s$ and $\tau$ would be about 3.8 mm. The narrowing law also belongs to cylindrical pores: around separate fibres the wall area grows until the coatings touch, so the final porosities above describe the cylinder model only. At fixed $k_s$ and $\tau$, $L\propto\sqrt{rD}$, which becomes $L\propto r$ when wall collisions dominate, so fine pores fed only from the outer faces would allow only a much thinner slab. The 9.3 mm is therefore the thickness at which this model's fresh preform has a half-fed centre. It does not promise a dense part; for that, the initial modulus must be well below 1.317, or the closed faces must be reopened during the process. The numerical output below lists the inputs and the main results.

\section*{Computed results}
\begin{verbatim}
half modulus, formula: 1.316958
half modulus, finite volumes: 1.316958
same condition on full thickness: 2.6339
mean rate / face rate: 0.6576
half modulus, zero order: 1
half modulus, second order: 1.734
input temperature: 1300 K
input total pressure: 80 Torr
input MTS pressure: 4 Torr
input pore radius: 10 um
input porosity: 0.5
input tortuosity: 3
input face growth rate: 0.5 um/h
input SiC density: 3.2 g/cm3
input molecular diffusivity: 40 cm2/s
MTS concentration at face: 2.971e+16 1/cm3
mean MTS speed: 429.1 m/s
Knudsen diffusivity: 28.61 cm2/s
combined pore diffusivity: 16.68 cm2/s
effective diffusivity: 2.78 cm2/s
surface rate constant: 0.02247 cm/s
reaction probability per wall hit: 2.094e-06
pore area per slab volume: 1000 1/cm
volume rate constant: 22.47 1/s
decay length sqrt(D_e/k_v): 3.518 mm
half thickness: 4.633 mm
full thickness: 9.265 mm
full thickness, converted: 9.265e+07 angstrom
wall number k_s r/D: 1.347e-06
input gas film thickness: 5 mm
Biot number: 13.33
face / distant gas concentration: 0.9212
input heat absorbed per MTS: 2 eV
input activation energy: 2 eV
input preform conductivity: 1 W/(m K)
centre temperature change: -1.32 K
half modulus with cooling: 1.327
assumed HCl loss of rate constant at centre: 20 %
half modulus with HCl slowing: 1.447
input diffusivity ratio, H2 over HCl: 5
thickness change, HCl drag, upper estimate: -12.7 %
centre pressure rise, no viscous flow: 0.7 %
thickness change for +10 K in rate: -6.59 %
gas relaxation time: 0.0386 s
face pore closure time: 20 h
narrowing: final face radius / start: 0.05
narrowing: final centre radius / start: 0.734
narrowing: final centre concentration / face: 0.029
narrowing: centre porosity left: 26.9 %
narrowing: mean porosity left: 18.7 %
\end{verbatim}
